# Equilibrium concentration of a neutral defect in SiO2 at 1300 K

**Question**

I am working through an exercise on defects in amorphous SiO2. A neutral defect has a formation energy of 3.0 eV, there are \(2.2\times10^{22}\) sites per cubic centimetre where it can form, and I am asked for its equilibrium concentration at 1300 K "without entropy corrections".

I know I am supposed to use a Boltzmann factor, but I can't justify it. If entropy is left out, the free energy of \(n\) defects is \(n\) times 3.0 eV, and that is smallest at \(n=0\). So why are there any defects at all? I also don't see why the Fermi level is missing, or how far I should trust the number for a real gate oxide, where the entropy is presumably not zero and the sites are not all alike.

**Answer**

The phrase "without entropy corrections" covers less than it seems to. A defect brings two kinds of entropy. One belongs to the defect itself: it changes the vibrations around it, and it may have several spin states or orientations. The other is configurational: \(n\) defects can be placed on \(N\) sites in very many ways. The exercise drops the first kind and keeps the second. Your argument is right if both are dropped, and it shows that the configurational part is what puts defects into the equilibrium state.

**What the formation energy contains**

For a defect of charge \(q\), made by adding \(\Delta n_i\) atoms of species \(i\) (negative if atoms are removed), the formation energy is

\[
E = E_{\rm defect}-E_{\rm host}-\sum_i \Delta n_i\,\mu_i+q\,E_F ,
\]

where \(\mu_i\) is the chemical potential of the reservoir that supplies or takes up the atoms, and \(E_F\) is the electron chemical potential on the same energy scale as the total energies. For \(q=0\) the last term vanishes, which is why the Fermi level is missing. The atomic chemical potentials remain. I take 3.0 eV to be the value at the actual \(\mu_i\) at 1300 K. If a reservoir is a gas, the entropy of that gas is part of \(\mu_i\), and it must not be dropped along with the entropy of the defect.

**Minimising the free energy**

Take 1 cm³ of oxide with \(N=2.2\times10^{22}\) equivalent sites, each holding at most one defect, and let the defects not interact. The number of arrangements of \(n\) defects is \(W(n)=N!/[n!\,(N-n)!]\). Relative to the defect-free host, the free energy is

\[
G(n)=nE-kT\ln W(n).
\]

Adding one more defect changes the number of arrangements by the ratio

\[
\frac{W(n+1)}{W(n)}=\frac{n!\,(N-n)!}{(n+1)!\,(N-n-1)!}=\frac{N-n}{n+1},
\]

so that

\[
G(n+1)-G(n)=E-kT\ln\frac{N-n}{n+1}.
\]

For the first defect the logarithm is \(\ln N\), about 51, and \(kT\ln N\) is about 5.8 eV at 1300 K. That exceeds 3.0 eV, so the first defect lowers the free energy although it costs energy. As \(n\) grows the logarithm falls, the difference rises steadily, and it changes sign once. \(G\) therefore has a single minimum, where the difference vanishes. Since \(n\gg1\) there, \(n+1\) may be replaced by \(n\):

\[
\frac{n}{N-n}=x,\qquad x\equiv e^{-E/kT}.
\]

Multiplying out gives \(n=Nx-nx\), hence \(n(1+x)=Nx\). With \(N\) and \(n\) both counted per cm³, the concentration is

\[
c=\frac{Nx}{1+x}\approx N e^{-E/kT}\qquad(x\ll1).
\]

**The number**

With \(k=8.617\times10^{-5}\) eV/K,

\[
kT=0.1120\ {\rm eV},\qquad \frac{E}{kT}=26.78,\qquad x=e^{-26.78}=2.34\times10^{-12},
\]

\[
c=(2.2\times10^{22}\ {\rm cm^{-3}})(2.34\times10^{-12})\approx 5.15\times10^{10}\ {\rm cm^{-3}}=5.15\times10^{16}\ {\rm m^{-3}}.
\]

So the answer to the exercise is about \(5\times10^{10}\) per cubic centimetre. Dropping the \(x\) in the denominator changes it by about two parts in \(10^{12}\), relative to the full formula. A direct search for the minimum of \(G(n)\), with the factorials kept in full and \(N=2.2\times10^{22}\), also gives \(n=5.15\times10^{10}\).

The opposite limit shows what the denominator does. When \(kT\gg E>0\), \(x\) tends to 1 and half of the sites are occupied: energy no longer matters, and empty and filled sites are equally likely. Defects that dense would interact, so this limit belongs to the counting model and not to a real oxide.

**Is the most probable number also the mean?**

Yes, and the sum over all \(n\) shows it. The weight of \(n\) defects is \(W(n)x^n\), and by the binomial theorem

\[
Z=\sum_{n=0}^{N}\frac{N!}{n!\,(N-n)!}\,x^n=(1+x)^N .
\]

Each application of \(x\,d/dx\) to \(x^n\) brings down a factor \(n\). Therefore

\[
\langle n\rangle=x\frac{d\ln Z}{dx}=\frac{Nx}{1+x},\qquad
\langle n^2\rangle-\langle n\rangle^2=x\frac{d\langle n\rangle}{dx}=\frac{Nx}{(1+x)^2}.
\]

The square root of the variance divided by the mean is \(1/\sqrt{Nx}\), or \(4.4\times10^{-6}\) for 1 cm³. The distribution is so narrow that the minimum of \(G\) and the mean are the same for any practical purpose. This needs \(Nx\gg1\). In a very small volume \(kT\ln N\) can be smaller than \(E\): the minimum of \(G\) is then at \(n=0\), and the expected number is below one; \(\langle n\rangle\) is then the average over many such volumes.

**How sensitive the number is**

In the dilute limit \(\ln c=\ln N-E/kT\). At fixed \(E\) and \(N\),

\[
\frac{d\ln c}{dT}=\frac{E}{kT^2}=\frac{26.78}{1300\ {\rm K}}=0.0206\ {\rm K^{-1}}.
\]

At fixed \(E\), a furnace 10 K hotter gives 1.23 times as many defects. If making the defect exchanges atoms with a gas held at constant pressure, \(\mu_i\) and therefore \(E\) also change with temperature, and the factor is different. An error \(\delta E\) in the formation energy multiplies \(c\) by \(e^{-\delta E/kT}\), so a value 0.1 eV lower gives 2.44 times as many. One step in the second digit of \(c\) is a change of about 2%, so fixing that digit would require \(E\) to be known to about \(0.02\,kT\approx0.002\) eV.

**What the omitted entropy would do**

Suppose the defect has \(g\) states of equal energy. Each defect then carries \(g\) choices, \(x^n\) becomes \((gx)^n\), and

\[
c=\frac{Ngx}{1+gx}\approx gNx .
\]

Three equivalent orientations triple the concentration.

Vibrations enter in the same way. An oscillator of angular frequency \(\omega\) has the partition function

\[
z(\omega)=\sum_{m=0}^{\infty}e^{-(m+1/2)\hbar\omega/kT}=\frac{1}{2\sinh(\hbar\omega/2kT)}\;\to\;\frac{kT}{\hbar\omega}\qquad(\hbar\omega\ll kT).
\]

If the defect changes the frequencies \(\omega_j\) of some modes to \(\omega_j'\), then \(x\) is multiplied by

\[
\prod_j\frac{z(\omega_j')}{z(\omega_j)}\;\to\;\prod_j\frac{\omega_j}{\omega_j'} .
\]

Softer modes therefore favour the defect and stiffer ones disfavour it. The product pairs every old mode with a new one, so it assumes that the number of atoms in the solid is unchanged. A defect that releases an atom also removes three modes, and their partition functions divide the result; for three 60 meV modes at 1300 K this is a further factor of about 0.16. As an illustration, let three modes with quanta of 60 meV soften to 0.70 of their frequency. The classical factor is \((1/0.70)^3=2.92\), which corresponds to a formation entropy of \(k\ln2.92\approx1.1\,k\). Summing the quantum levels gives 2.97. The levels include the zero-point energy, so with this factor the 3.0 eV must be an energy without the zero-point difference, or that difference is counted twice.

**Other charge states**

Let each site be perfect, neutral-defective or charged-defective, with weights 1, \(x_0\) and \(x_1\). The neutral fraction is

\[
\frac{x_0}{1+x_0+x_1}\approx x_0\qquad(x_0,x_1\ll1).
\]

At fixed chemical potentials, the charged state does not take defects away from the neutral one; it adds defects. If its formation energy is 0.20 eV lower at the given Fermi level, the total divided by the neutral concentration is

\[
1+e^{0.20/0.1120}\approx6.96 .
\]

Your \(5\times10^{10}\) cm⁻³ is then still the neutral concentration, but no longer the total. I have held the Fermi level fixed; in a full treatment, charge neutrality sets it.

**Sites that are not all alike**

In an amorphous oxide the formation energy varies from site to site. Let the energies \(\varepsilon\) have a Gaussian distribution with mean \(E\) and standard deviation \(s\). In the dilute limit each site contributes \(e^{-\varepsilon/kT}\), and the average needs the exponent

\[
-\frac{(\varepsilon-E)^2}{2s^2}-\frac{\varepsilon}{kT}
=-\frac{\left(\varepsilon-E+s^2/kT\right)^2}{2s^2}-\frac{E}{kT}+\frac{s^2}{2(kT)^2}.
\]

To check the right side, expand its square: the cross term gives \(-(\varepsilon-E)/kT\), and the constant \(-s^2/2(kT)^2\) cancels the last term. The first term on the right is again a Gaussian of the same width, so its normalised integral is 1, and

\[
c\approx N e^{-E/kT}\,e^{s^2/2(kT)^2}.
\]

The occupied sites have the mean formation energy \(E-s^2/kT\). For an illustrative spread \(s=0.30\) eV the factor is 36, and the occupied sites lie near 2.20 eV instead of 3.0 eV. Numerical integration with the full occupancy \(1/(1+e^{\varepsilon/kT})\), over energies from 0 to 5.4 eV, gives the same factor and the same mean. A few easy sites thus supply most of the defects, and a calculation for one average site misses them.

The formula requires \(E-s^2/kT\) to lie well above zero, measured both in \(kT\) and in \(s\). At 1300 K it does. At 300 K, \(s^2/kT\) would be about 3.5 eV, more than \(E\) itself, and the formula fails: the Gaussian approximation then puts its weight on sites of negative formation energy, whose occupancy cannot exceed one.

**The furnace atmosphere**

If making the defect releases one oxygen atom to O2 gas, then \(\Delta n_{\rm O}=-1\) and \(E\) contains \(+\mu_{\rm O}\), which is half the chemical potential of an O2 molecule. For \(M\) molecules of an ideal gas at fixed volume and temperature, the free energy is \(-kT\ln(z^M/M!)\), with \(z\) the partition function of one molecule. One more molecule costs

\[
\mu_{\rm O_2}=-kT\ln z+kT\ln(M+1).
\]

At fixed volume and temperature the pressure is proportional to \(M\), so changing it from \(p_1\) to \(p_2\) shifts the formation energy by

\[
\Delta E=\frac{kT}{2}\ln\frac{p_2}{p_1},\qquad\text{hence}\qquad c\propto p^{-1/2}.
\]

If 3.0 eV holds at 760 Torr, lowering the oxygen pressure to 0.76 Torr shifts it by \(-0.387\) eV and raises \(c\) by \(\sqrt{1000}=31.6\). This assumes that the whole oxide is in equilibrium with the gas. A film on silicon is not: at the silicon side, equilibrium between Si and SiO2 would hold \(\mu_{\rm O}\) several electronvolts below its value in the furnace gas. The free energy of formation of SiO2 puts this shift at roughly 3.5 eV per oxygen atom at 1300 K, more than the 3.0 eV itself. The model value would turn negative there and the dilute formula would fail, so 3.0 eV at 760 Torr is only an illustration, not a value for an oxygen-releasing defect in an oxide that is stable on silicon. The pressure factor applies only to oxide that has equilibrated with the gas.

**Beside a real gate oxide**

The given site density fits amorphous SiO2. With a rough mass density of 2.20 g/cm³ and a molar mass of 60.08 g/mol, there are \(2.2\times10^{22}\) formula units per cm³. The exercise therefore counts one site per SiO2 unit; a defect that can form on any oxygen site has twice as many sites and twice the concentration. The temperature, 1027 °C, is in the range of thermal oxidation. The 3.0 eV is a round model parameter, not the computed energy of a named defect. In a 10 nm film, which is \(10^{-6}\) cm thick,

\[
(5.15\times10^{10}\ {\rm cm^{-3}})(10^{-6}\ {\rm cm})=5.15\times10^{4}\ {\rm cm^{-2}}.
\]

A gate of 100 nm by 100 nm has an area of \(10^{-10}\) cm² and holds \(5\times10^{-6}\) defects on average, or one defect in roughly 200,000 devices. Ten nanometres is thick for a logic transistor with so small a gate; a thinner film has proportionally fewer. For scale, a good Si/SiO2 interface has very roughly \(10^{10}\) traps per cm². To reach that areal density, the 10 nm film would need \(10^{16}\) defects per cm³, and so a formation energy of

\[
kT\ln\frac{2.2\times10^{22}}{10^{16}}=1.64\ {\rm eV}.
\]

The sites in an amorphous film are not all equivalent, and the assumed 0.30 eV spread alone raises the film's density 36-fold, to about \(1.9\times10^6\) cm⁻². That is still far below the interface value.

The corrections can add up, however. Suppose that the softened modes, the threefold degeneracy, the site spread and the low oxygen pressure act together, and that the charged state shares all of these factors. The total is then multiplied by

\[
2.97\times3.00\times36.1\times31.6\times6.96\approx7\times10^{4},
\]

and the film would hold about \(4\times10^{9}\) defects per cm², within a factor of three of the interface value. These strengths are illustrative and all push the same way, and the product leaves out both the three modes lost with the released oxygen atom and the doubled site count of a defect on the oxygen sites, so this is not a prediction. It does show that \(5\times10^{10}\) cm⁻³ is the result for the stated assumptions, and not a safe upper limit for a real film.

**After cooling**

With the same 3.0 eV and equivalent sites, the equilibrium concentration at 300 K is \(8.8\times10^{-29}\) cm⁻³, which is none in any piece of oxide. The 1300 K value can survive in a device if the defects become immobile during cooling, before they can disappear. In this model, a defect found at room temperature was either frozen in like this or created later, for example by electrical stress or radiation. The equilibrium formula describes the oxide in the furnace, provided that its defects reach equilibrium there; what remains in the finished device also depends on the cooling rate and on the barriers for migration and annihilation, which the formation energy does not contain.

The values used here are collected in the numerical output below.

## Computed results

```
Site density N: 2.20e+22 cm^-3
Formation energy E: 3.00 eV
Temperature T: 1300 K = 1027 deg C
Boltzmann constant k: 8.617333e-05 eV/K
Thermal energy kT: 0.11203 eV
Ratio E/kT: 26.780
Fraction of sites x: 2.343e-12
Defect concentration c: 5.154e+10 cm^-3 = 5.154e+16 m^-3
Number at free-energy minimum in 1 cm3: 5.154e+10
Relative spread of number in 1 cm3: 4.4e-06
Typical defect spacing: 2.69 um
Slope d ln c/dT: 0.02060 per K
Factor in c for 10 K hotter: 1.227
Factor in c for E lower by 0.1 eV: 2.44
Vibration: modes 3, quantum 60 meV, frequency ratio 0.70
Factor from vibrations, level sums: 2.969
Factor from vibrations, classical: 2.915
Factor from threefold degeneracy: 3.00
Charged state lower by: 0.20 eV
Total/neutral concentration with it: 6.96
Site disorder, standard deviation: 0.30 eV
Factor from site disorder: 36.1
Mean formation energy of occupied sites: 2.197 eV
Oxygen pressure lowered from 760 to 0.76 Torr
Shift of E, one O atom released: -0.387 eV
Factor from oxygen pressure: 31.6
Rough SiO2 mass density: 2.20 g/cm^3
SiO2 molar mass: 60.083 g/mol
SiO2 formula units: 2.205e+22 cm^-3
Film thickness: 10 nm; gate side: 100 nm
Areal defect density in film: 5.15e+04 cm^-2
Mean number of defects per device: 5.15e-06
Rough interface-trap density: 1e+10 cm^-2
Volume density to match it: 1.0e+16 cm^-3
Formation energy to match it: 1.636 eV
Equilibrium concentration at 300 K: 8.8e-29 cm^-3
```
